UPHILL CURRENT AND MOUND INSTABILITY OF A SINGULAR SURFACE

1. Conventions

- A singular surface is a low-index surface without a mean tilt. A miscut wafer adds a mean tilt, treated in section 6.
- h(x,t): local mean height, counted in layers. One layer has thickness s.
- m = ∂h/∂x: slope, in layers per length. If all steps have the same sign, |m| is the number of steps per length. The geometric angle θ obeys tan θ = s|m|.
- F: deposition rate in layers per time. Adatom density ρ: atoms per site. D: adatom diffusion coefficient.
- J: surface current in the x direction, measured in layers × length per time. J > 0 on a surface with m > 0 means transport uphill.
- No evaporation, no vacancies, no overhangs. Conservation of atoms then reads

∂h/∂t = F − ∂J/∂x. (1)

2. Premises for the steps

P1. Steps are straight and parallel, so the terrace problem is one-dimensional.
P2. Adatoms reach a steady density on a terrace before its steps have moved appreciably. The steps are held fixed while ρ is computed.
P3. An atom that reaches an ascending step from below is incorporated at once: ρ = 0 there.
P4. A descending step is harder to cross. The outflow over it is Dρ/l_ES, where l_ES is the Ehrlich–Schwoebel length. A large l_ES means a high barrier.
P5. An atom that lands within a distance w of a descending edge drops over it and is incorporated at that edge. This landing process needs no diffusion and is not hindered by the barrier.
P6. Nucleation limits the step spacing to l_D. For |m| ≤ 1/l_D the surface carries steps of both signs at equal spacing l_D. For |m| > 1/l_D all steps have the same sign and the spacing is l = 1/|m|.

We take l_D > 2w, and l > w for every terrace considered.

3. Current on one terrace of a staircase

Let the surface rise towards +x. The terrace occupies 0 < x < l, with the descending edge at x = 0 and the ascending step at x = l.

Atoms landing at x < w are removed by P5. The diffusing atoms therefore have the source 0 for x < w and F for x > w:

Dρ″ = 0 for x < w, Dρ″ = −F for x > w.

The condition at x = 0 is Dρ′(0) = Dρ(0)/l_ES, since Dρ′(0) is the flow towards −x. The solution for x < w is then

ρ = A(x + l_ES).

Continuity of ρ and ρ′ at x = w gives for x > w

ρ = A(x + l_ES) − F(x − w)²/(2D).

The condition ρ(l) = 0 fixes the amplitude:

A = F(l − w)²/[2D(l + l_ES)].

The coarse-grained current is the local current averaged over the terrace. It has two parts.

Diffusion: (1/l)∫₀ˡ(−Dρ′)dx = D[ρ(0) − ρ(l)]/l = DAl_ES/l.

Landing process: an atom that lands at x < w is displaced by −x. An atom displaced by Δx contributes Δx to the integral of the current over x. This part is therefore −(1/l)∫₀ʷFx dx = −Fw²/(2l).

Sum:

j(l) = F[l_ES(l − w)² − w²(l + l_ES)]/[2l(l + l_ES)].

In the bracket of the numerator the terms ±l_ES w² cancel. What remains is l(l_ES l − 2l_ES w − w²). Hence

j(l) = F l_ES(l − l*)/[2(l + l_ES)], l* = 2w + w²/l_ES. (2)

Readings of (2):
- For w = 0 we have l* = 0, and j > 0 for every l_ES > 0. The barrier sends more atoms to the ascending step than to the descending one, so the mean transport is uphill.
- For l_ES → 0 at fixed w > 0, the product l_ES l* tends to w², and j tends to −Fw²/(2l). Without a barrier the landing process leaves a downhill current.
- The sign changes at l = l*. Wider terraces carry an uphill current, narrower ones a downhill current.

4. Current at small slope

Now |m| ≤ 1/l_D. By P6 the steps are spaced by l_D. Give step i the sign σᵢ = +1 if the surface rises across it towards +x, and σᵢ = −1 if it falls. Over N steps the height changes by Σσᵢ and the distance is N l_D, so

m l_D = ⟨σ⟩, (3)

where ⟨ ⟩ is the mean over steps.

The terrace between steps i and i+1 is one of four kinds.
- (+,+): a staircase terrace rising towards +x, with current j(l_D).
- (−,−): its mirror image, with current −j(l_D).
- (+,−): a top terrace, with a descending edge at both ends. The problem is symmetric about its centre, so the mean current is 0.
- (−,+): a bottom terrace, with an ascending step at both ends. By the same symmetry the mean current is 0.

All four cases are covered by j(l_D)(σᵢ + σᵢ₊₁)/2. For a periodic or very long row of steps, the mean of (σᵢ + σᵢ₊₁)/2 is ⟨σ⟩. With (3),

j = l_D j(l_D) m = νm.

Inserting (2):

ν = ν₀(1 − l*/l_D), ν₀ = F l_ES l_D²/[2(l_ES + l_D)]. (4)

For w = 0 this is Villain's uphill current ν₀m. It has two limits:
- weak barrier, l_ES/l_D → 0: ν₀ → F l_ES l_D/2;
- strong barrier, l_ES/l_D → ∞: ν₀ → F l_D²/2.

With w > 0, ν stays positive if l* < l_D. This is assumed from here on.

The complete current for m > 0, with l = 1/m in (2), is

j(m) = νm for m ≤ 1/l_D,
j(m) = F l_ES(1 − m l*)/[2(1 + m l_ES)] for 1/l_D ≤ m < 1/w. (5)

Both branches give j(l_D) at m = 1/l_D, so j is continuous. Reflection x → −x gives j(−m) = −j(m).

5. Linear instability

P7. Smoothing adds the current K∂³h/∂x³, with a constant K > 0. In (1) it produces −K∂⁴h/∂x⁴.
P8. In two dimensions the current is isotropic in the plane: it points along ∇h and its size depends on |∇h| alone. The smoothing current is K∇(∇²h).

For |∇h| ≤ 1/l_D the total current is ν∇h + K∇(∇²h), and

∂h/∂t = F − ν∇²h − K∇⁴h. (6)

The term −ν∇²h has the sign opposite to that of diffusion. At the top of a sinusoidal modulation ∇²h < 0, so this term by itself makes the top rise faster than the mean.

Insert h = Ft + a e^{ωt} cos(q·r). Each ∇² gives a factor −q², hence

ω(q) = νq² − Kq⁴. (7)

- ω > 0 for 0 < q < √(ν/K): long waves grow.
- ω < 0 for q > √(ν/K): short waves decay.

Fastest mode: ∂ω/∂(q²) = ν − K(2q²) = 0 gives q_m² = (ν/K)/2. The second derivative with respect to q² is negative because K > 0, so this is a maximum. Its rate is

ω_m = (ν²/K)(1/2 − 1/4) = (ν²/K)/4.

The mound spacing and the onset time, defined as the e-folding time of the fastest mode, are

λ = 2π/q_m = 2π√(2(K/ν)), τ = 1/ω_m = 4(K/ν²). (8)

6. What a miscut changes

A miscut θ₀ gives the mean slope m₀ = tan θ₀/s.

Low miscut, m₀ < 1/l_D. Write h = m₀x + Ft + u. The tilt adds the constant νm₀ to the current, and its divergence is zero. So u obeys the same linear equation, and (7) and (8) hold unchanged as long as the total slope stays within 1/l_D. The wafer behaves like a singular surface.

Larger miscut, 1/l_D < m₀ < 1/w. Use the second branch of (5).

Modulation along the tilt: the small-slope coefficient ν is replaced by j′(m₀). Differentiation gives

j′(m) = −F l_ES(l* + l_ES)/[2(1 + m l_ES)²] < 0. (9)

These modulations decay.

Modulation across the tilt: let the slope be (m₀, ε). By P8 the transverse current is j(|m|)ε/|m|. To first order in ε this is [j(m₀)/m₀]ε. The coefficient is positive if m₀ < 1/l*. Such modulations still grow at long wavelength. For m₀ > 1/l* both coefficients are negative, and the tilted surface is linearly stable.

7. Slope selection

Back to one dimension, with m = ∂h/∂x. The total current is

J = j(m) + K∂²m/∂x². (10)

Stationary shape. A profile that rises at the rate F without changing shape has ∂J/∂x = 0, so J is constant. Consider a mound symmetric about its top at x = 0. Then h is even and m is odd, so both terms of (10) vanish at x = 0. The constant is zero:

K∂²m/∂x² = −j(m). (11)

On a long flat flank ∂²m/∂x² = 0, so j(m) = 0. By (5) the zeros are m = 0 and m = ±m*, with

m* = 1/l* = l_ES/[w(2l_ES + w)]. (12)

Since l* > 2w, m* lies below 1/w, inside the range of (5).

Which zeros are stable? A uniform slope m has the growth rate j′(m)q² − Kq⁴ for modulations along x. At m = 0, j′ = ν > 0: unstable. At m = m*, (9) gives, with m* = 1/l*,

j′(m*) = −F l_ES l*²/[2(l* + l_ES)] < 0: stable.

The same holds at −m*, because j is odd.

Direction of the evolution. Define V(m) = ∫₀ᵐ j(m′)dm′ and, over one period X of the slope profile,

L = ∫₀ˣ[(K/2)(∂m/∂x)² − V(m)]dx, with upper limit X.

Differentiate in time and integrate the first term by parts. The boundary terms cancel by periodicity:

dL/dt = −∫[K∂²m/∂x² + j(m)](∂m/∂t)dx = −∫J(∂m/∂t)dx.

The x derivative of (1) is ∂m/∂t = −∂²J/∂x². One more integration by parts gives

dL/dt = −∫(∂J/∂x)²dx ≤ 0. (13)

So L never increases. For m > 0, j is positive below m* and negative above it. Since V is even, its maxima for |m| < 1/w lie at ±m*. Therefore L ≥ −V(m*)X. Flat flanks of slopes ±m* reach this value. A corner smoothed over a finite length adds a finite amount, so the excess per length tends to zero as the flanks widen. In this sense the zeros ±m* of j are the selected slopes.

Corner width. Near m*, (11) becomes K∂²(m − m*)/∂x² = |j′(m*)|(m − m*). The decaying solution is exp(−x/ξ), with

ξ = √(K/|j′(m*)|). (14)

A flank must be many ξ wide before most of it has the slope m*.

Mean tilt. If |m₀| < m*, let a fraction f of the length have slope +m* and the rest −m*. Then fm* − (1 − f)m* = m₀, so

f = (1 + m₀/m*)/2. (15)

The miscut changes the widths of the two flanks and leaves their angles to the singular plane unchanged.

If w = 0, then l* = 0 and j(m) > 0 for every finite m > 0. No finite nonzero slope is selected.

8. Infinite barrier

Replace P4 and P5 by this premise: every atom stays in the layer to which it belongs on landing. Atoms that land on the exposed top of layer k − 1 belong to layer k. No atom moves between layers.

Let p_k be the fraction of the area with height k, and Θ = Ft the coverage in layers. A site of height k becomes a site of height k + 1 at the mean rate F, so

dp_k/dΘ = p_{k−1} − p_k, p_{−1} = 0, p₀(0) = 1. (16)

Diffusion inside a layer rearranges its atoms but does not change the area fractions.

First moment. Shift the index in the gain term:

d⟨k⟩/dΘ = Σ[(k + 1) − k]p_k = 1, so ⟨k⟩ = Θ.

Second moment:

d⟨k²⟩/dΘ = Σ[(k + 1)² − k²]p_k = 2Θ + 1, so ⟨k²⟩ = Θ² + Θ.

The width W, in layers, is the standard deviation of the height:

W = √(⟨k²⟩ − ⟨k⟩²) = √Θ. (17)

The full solution of (16) is the Poisson distribution p_k = e^{−Θ}Θᵏ/k!.

9. Numerical illustration: hillocks on a low-miscut N-polar GaN wafer

Model system: a film grown on the N-polar face of a GaN wafer, described by P1–P8. The growth rate is F = 1 layer per second and the miscut is 0.1°. The following parameters are assumed:
- layer thickness s = 0.25 nm;
- nucleation-limited step spacing l_D = 100 nm;
- Ehrlich–Schwoebel length l_ES = 20 nm;
- landing distance w = 2 nm;
- smoothing coefficient K = 10⁸ nm⁴/s.

The results below belong to this model.

Step 1: is the miscut low? The mean slope is m₀ = tan θ₀/s, which corresponds to a mean distance 1/m₀ = 143 nm per layer of rise. This exceeds l_D. Expressed as an angle, the limit m₀ = 1/l_D is 0.143°, above the chosen miscut. Equations (7) and (8) apply.

Step 2: current coefficient. From (2), l* = 4.20 nm. From (4), ν₀ = 833 nm²/s and ν = 798 nm²/s.

Step 3: spacing and onset. From (8):

λ = 3140 nm, τ = 628 s.

The ratio λ/l_D is 31.4, so one wavelength contains many steps, as the averaging in section 4 requires. During τ the film grows by 157 nm.

Step 4: end of the linear stage. Take a modulation along the tilt with wavenumber q_m and an assumed initial amplitude a₀ = 0.1 layer of the coarse-grained height. Its largest slope adds to m₀. Equation (6) holds until

m₀ + a q_m = 1/l_D, that is, a = 1.51 layers.

The time to reach this amplitude is τ ln(a/a₀) = 1700 s, or 426 nm of film.

Step 5: selected flanks. From (12), tan θ* = s/l* gives θ* = 3.41° to the singular plane. From (15), the flanks that rise in the direction of the miscut take the fraction f = 0.515 of the length. The corner width (14) is ξ = 3700 nm, larger than λ. Hillocks of the first spacing λ are therefore too narrow for flat flanks at θ*. Such flanks require wider hillocks.

Step 6: infinite-barrier comparison. If all transport between layers is blocked, (17) gives after the same time τ a width of 25.1 layers, or 6.26 nm.